# Metal–insulator threshold of touching semiconductor nanocrystals from their contact conductance: verification in Python

```python
# Result under test: touching nanocrystals with a circular contact of radius rho
# reach Sharvin conductance G0 = e^2/(pi hbar) at kF*rho = 2, so that
# n*rho^3 = 8/(3 pi^2) for one isotropic spin-degenerate valley.
# n: density inside a grain; kF: Fermi wavenumber; d: grain diameter.
# The program also solves the wave problem of a hole in a thin hard wall and
# sizes finite-grain, thermal, scattering and tunnelling corrections.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, spherical_jn

pi = np.pi
e, hbar, me, kB = const.e, const.hbar, const.m_e, const.k
nm = 1e-9
G0 = e**2 / (pi * hbar)
nodes, weights = np.polynomial.legendre.leggauss(800)


def interval(a, b):
    return a + (b - a) * (nodes + 1) / 2, weights * (b - a) / 2


def phase_space(mu, kT, mass, alpha):
    """Conductance per area and density for E(1+alpha E)=hbar^2 k^2/(2m)."""
    top = mu + 40 * kT
    kmax = np.sqrt(2 * mass * top * (1 + alpha * top)) / hbar
    k, wk = interval(0, kmax)
    parabolic = (hbar * k)**2 / (2 * mass)
    energy = 2 * parabolic / (1 + np.sqrt(1 + 4 * alpha * parabolic))
    speed = hbar * k / mass / (1 + 2 * alpha * energy)
    bias = 0.02 * kT / e
    difference = (expit((mu + e * bias / 2 - energy) / kT)
                  - expit((mu - e * bias / 2 - energy) / kT))
    cosine, wc = interval(0, 1)
    angular = 2 * pi * np.sum(wc * cosine)
    current = 2 * e * angular * np.sum(wk * k**2 * speed * difference) / (2*pi)**3
    density = 2 * 4 * pi * np.sum(wk * k**2 * expit((mu - energy) / kT)) / (2*pi)**3
    return current / bias, density


def numerical_threshold(rho, kT, mass, alpha=0.0, factor=1.0):
    scale = (2 * hbar / rho)**2 / (2 * mass)

    def mismatch(x):
        return phase_space(x * scale, kT, mass, alpha)[0] * pi*rho**2/G0 - factor
    x = brentq(mismatch, 0.2, 4.0)
    return phase_space(x * scale, kT, mass, alpha)[1] * rho**3


# Worked example: rough typical values for large CdTe nanocrystals
rho, d = 3 * nm, 20 * nm
mass = 0.1 * me
eps_crystal, eps_film = 10.0, 5.0
gap, barrier = 1.5 * e, 4.0 * e
temperature = 300.0
kT = kB * temperature
product = 8 / (3 * pi**2)
kF = 2 / rho
n = product / rho**3
EF = (hbar * kF)**2 / (2 * mass)

# Phase-space current and density against the closed result
cold = 0.01 * EF
sharvin_numeric = phase_space(EF, cold, mass, 0.0)[0] * pi * rho**2
assert abs(sharvin_numeric / (G0 * (kF * rho)**2 / 4) - 1) < 1e-4
product_numeric = numerical_threshold(rho, cold, mass)
assert abs(product_numeric / product - 1) < 1e-3
assert abs(numerical_threshold(rho, cold / 3, 3 * mass) / product - 1) < 1e-3
assert abs(numerical_threshold(rho, cold, mass, 1 / gap) / product - 1) < 1e-3
for factor in (0.5, 2.0):
    value = numerical_threshold(rho, cold, mass, factor=factor)
    assert abs(value / (product * factor**1.5) - 1) < 2e-3

# Explicit counts of wavevectors in large periodic boxes
radius = 40.3
integers = np.arange(-41, 42)
square = integers**2
flat = square[:, None] + square[None, :]
mode_count = np.count_nonzero(flat <= radius**2)
state_count = 2 * np.count_nonzero(flat[:, :, None] + square <= radius**2)
k_box = 2 * pi * radius  # box side is the unit of length
assert abs(mode_count / (k_box**2 / (4 * pi)) - 1) < 0.01
assert abs(state_count / (k_box**3 / (3 * pi**2)) - 1) < 0.01

# Wave transmission through a circular hole in a thin hard wall
gl_x, gl_w = np.polynomial.legendre.leggauss(600)
in_x, in_w = np.polynomial.legendre.leggauss(120)


def aperture(kappa, extra=0):
    """G/G0 for kappa = kF*rho, by summing angular momentum channels."""
    theta, wt = (in_x + 1) * pi / 4, in_w * pi / 4
    q_in = kappa * np.sin(theta)
    kz_in = kappa * np.cos(theta)
    w_in = wt * kz_in
    s, ws = (gl_x + 1) * 6.0, gl_w * 6.0
    q_out = kappa + s**2
    w_out = ws * 2 * s
    decay = s * np.sqrt(2 * kappa + s**2)
    total = 0.0
    for m in range(int(kappa) + 8 + extra):
        orders = m + 2 * np.arange(int(kappa / 2) + 6 + extra) + 1
        inside = spherical_jn(orders[:, None], q_in[None, :])
        outside = spherical_jn(orders[:, None], q_out[None, :])
        R = (inside * (w_in * kz_in / q_in)) @ inside.T
        X = np.diag(pi / (2 * (2 * orders + 1.0)))
        X = X - (inside * w_in) @ inside.T
        X = X + (outside * (w_out * (decay - q_out) / q_out)) @ outside.T
        half = np.linalg.solve(R + 1j * X, R)
        other = np.linalg.solve(R - 1j * X, R)
        total += (1 if m == 0 else 2) * np.trace(half @ other).real
    return total


long_wave = aperture(0.1) / (4 * 0.1**6 / (81 * pi**2))
assert abs(long_wave - 1) < 0.05
wave_sizes = (6.0, 12.0, 24.0)
wave_ratios = [aperture(x) / (x**2 / 4) for x in wave_sizes]
errors = [abs(r - 1) for r in wave_ratios]
assert errors[0] > errors[1] > errors[2] and errors[2] < 0.12
wave_at_two = aperture(2.0)
assert abs(aperture(2.0, 4) - wave_at_two) < 1e-4
kappa_wave = brentq(lambda x: aperture(x) - 1, 1.5, 4.5)
product_wave = kappa_wave**3 / (3 * pi**2)

# Electron count in a hard sphere from zeros of spherical Bessel functions
zeros, degeneracy = [], []
for l in range(46):
    grid = np.arange(max(l, 0.01), 45.0, 0.01)
    values = spherical_jn(l, grid)
    crossings = grid[:-1][values[:-1] * values[1:] < 0] + 0.005
    zeros.extend(crossings)
    degeneracy.extend([2 * (2 * l + 1)] * len(crossings))
zeros, degeneracy = np.array(zeros), np.array(degeneracy)


def shell_count(x):
    return int(degeneracy[zeros < x].sum())


def smooth_count(x):
    return 2 * (2 * x**3 / (9 * pi) - x**2 / 4 + 2 * x / (3 * pi))


sample = np.linspace(36, 44, 161)
assert abs(np.mean([shell_count(x) for x in sample])
           / np.mean(smooth_count(sample)) - 1) < 0.01
volume = pi * d**3 / 6
x_grain = kF * d / 2
bulk_number = n * volume
x_wave = kappa_wave / rho * d / 2
product_combined = smooth_count(x_wave) / volume * rho**3

# Equipotential test for current density proportional to 1/sqrt(1-r^2)
t, wt = interval(0, 1)
for r0 in (0.0, 0.3, 0.7):
    ray_sum = 0.0
    angles = (np.arange(200) + 0.5) * 2 * pi / 200
    for angle in angles:
        root = np.sqrt(1 - (r0 * np.sin(angle))**2)
        far, near = root - r0 * np.cos(angle), -root - r0 * np.cos(angle)
        distance = far * (1 - t**2)
        ray_sum += np.sum(wt * 2 * np.sqrt(far / (distance - near)))
    assert abs(ray_sum / len(angles) - pi / 2) < 1e-6
free_path = d
resistivity = hbar * kF / (n * e**2 * free_path)
maxwell_ratio = resistivity / (2 * rho) * G0

# Tunnelling through the vacuum gap around the facet
decay_length = hbar / np.sqrt(2 * me * barrier)
r, wr = interval(rho, 0.9 * d / 2)
gap_width = 2 * (np.sqrt(d**2 / 4 - rho**2) - np.sqrt(d**2 / 4 - r**2))
tunnel_area = np.sum(wr * 2 * pi * r * np.exp(-2 * gap_width / decay_length))
tunnel_formula = pi * decay_length * np.sqrt(d**2 / 4 - rho**2) / 2
assert abs(tunnel_area / tunnel_formula - 1) < 0.02

warm_ratio = numerical_threshold(rho, kT, mass) / product
charging = e**2 / (4 * pi * const.epsilon_0 * eps_film * d)
bohr = 4 * pi * const.epsilon_0 * eps_crystal * hbar**2 / (mass * e**2)
EF_kane = 2 * EF / (1 + np.sqrt(1 + 4 * EF / gap))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Contact radius rho", rho / nm, "nm")
show("Grain diameter d", d / nm, "nm")
show("Effective mass", mass / me, "m_e")
show("Relative permittivity, crystal", eps_crystal)
show("Relative permittivity, film", eps_film)
show("Band gap", gap / e, "eV")
show("Surface barrier", barrier / e, "eV")
show("Temperature of use", temperature, "K")
show("Threshold conductance G0", G0 * 1e6, "uS")
show("Contact resistance 1/G0", 1e-3 / G0, "kohm")
show("hbar G0/e^2", hbar * G0 / e**2)
show("n rho^3, closed result", product)
show("n rho^3, phase-space root at kT = 0.01 EF", product_numeric)
show("n rho^3 if criterion is G0/2", product * 0.5**1.5, digits=3)
show("n rho^3 if criterion is 2 G0", product * 2**1.5, digits=3)
show("Fermi wavenumber", kF * nm, "nm^-1")
show("Critical density", n * 1e-6, "cm^-3")
show("Critical density", n * nm**3, "nm^-3")
show("Fermi energy, parabolic", EF / e, "eV")
show("Fermi energy, nonparabolic", EF_kane / e, "eV", 3)
show("Cubic-array conductivity G0/d", G0 / d / 100, "S/cm", 3)
show("Wave G/G0 at kF rho = 2", wave_at_two, digits=3)
for size, ratio in zip(wave_sizes, wave_ratios):
    show(f"Wave/Sharvin conductance at kF rho = {size:g}", ratio, digits=3)
show("Wave threshold kF rho", kappa_wave, digits=3)
show("Wave threshold kF^3 rho^3/(3 pi^2)", product_wave, digits=3)
show("kF d/2 at Sharvin threshold", x_grain, digits=3)
show("Electrons per grain, bulk formula", bulk_number, digits=3)
show("Electrons per grain, smooth hard sphere", smooth_count(x_grain), digits=3)
show("Electrons per grain, filled hard-sphere shells", shell_count(x_grain))
show("Mean n rho^3, wave contact and hard sphere", product_combined, digits=3)
show("Corresponding mean density", product_combined / rho**3 * 1e-6, "cm^-3", 3)
show("Thermal energy", kT / e * 1000, "meV", 3)
show("Sharvin critical density ratio, 300 K to 0 K", warm_ratio, digits=4)
show("Assumed mean free path", free_path / nm, "nm")
show("Maxwell/Sharvin resistance", maxwell_ratio, digits=3)
show("Density factor from Maxwell term", (1 + maxwell_ratio)**1.5, digits=3)
show("Barrier decay length", decay_length / nm, "nm", 3)
show("Tunnelling area/contact area, unit prefactor", tunnel_area / (pi * rho**2), digits=3)
show("Charging energy", charging / e * 1000, "meV", 3)
show("Charging energy/kB", charging / kB, "K", 3)
show("Effective Bohr radius", bohr / nm, "nm", 3)
show("n^(1/3) times Bohr radius", n**(1 / 3) * bohr, digits=3)
show("Field for kT/e per grain", kT / e / d * 1e-8, "MV/cm", 3)
print("verified")
```

It prints:

```
Contact radius rho: 3 nm
Grain diameter d: 20 nm
Effective mass: 0.1 m_e
Relative permittivity, crystal: 10
Relative permittivity, film: 5
Band gap: 1.5 eV
Surface barrier: 4 eV
Temperature of use: 300 K
Threshold conductance G0: 77.48 uS
Contact resistance 1/G0: 12.91 kohm
hbar G0/e^2: 0.3183
n rho^3, closed result: 0.2702
n rho^3, phase-space root at kT = 0.01 EF: 0.2702
n rho^3 if criterion is G0/2: 0.0955
n rho^3 if criterion is 2 G0: 0.764
Fermi wavenumber: 0.6667 nm^-1
Critical density: 1.001e+19 cm^-3
Critical density: 0.01001 nm^-3
Fermi energy, parabolic: 0.1693 eV
Fermi energy, nonparabolic: 0.154 eV
Cubic-array conductivity G0/d: 38.7 S/cm
Wave G/G0 at kF rho = 2: 0.467
Wave/Sharvin conductance at kF rho = 6: 0.812
Wave/Sharvin conductance at kF rho = 12: 0.91
Wave/Sharvin conductance at kF rho = 24: 0.956
Wave threshold kF rho: 2.63
Wave threshold kF^3 rho^3/(3 pi^2): 0.612
kF d/2 at Sharvin threshold: 6.67
Electrons per grain, bulk formula: 41.9
Electrons per grain, smooth hard sphere: 22.5
Electrons per grain, filled hard-sphere shells: 20
Mean n rho^3, wave contact and hard sphere: 0.389
Corresponding mean density: 1.44e+19 cm^-3
Thermal energy: 25.9 meV
Sharvin critical density ratio, 300 K to 0 K: 1.029
Assumed mean free path: 20 nm
Maxwell/Sharvin resistance: 0.177
Density factor from Maxwell term: 1.28
Barrier decay length: 0.0976 nm
Tunnelling area/contact area, unit prefactor: 0.0516
Charging energy: 14.4 meV
Charging energy/kB: 167 K
Effective Bohr radius: 5.29 nm
n^(1/3) times Bohr radius: 1.14
Field for kT/e per grain: 0.0129 MV/cm
verified
```
